# Preferred size and metastability of coherent strained islands

## The energy of one island size

When a crystal is grown on a substrate with a different lattice constant, the deposited material can gather into three-dimensional islands. An island has free side faces, so it can relax part of the misfit strain that a flat film must carry. If the sample is then held hot, atoms leave some islands and join others. If the surface of an island costs energy, this cost alone would make the exchange run one way: large islands have less surface per unit volume, so they would grow at the expense of small ones. This is Ostwald ripening. The elastic field at the edges of an island acts against it, because many small islands have more edge than a few large ones. The question is when this edge relaxation selects a finite island size, and whether that size is then the best of all or merely better than its neighbours.

Consider islands of one fixed shape, with base length $L$ and volume $\kappa L^3$, where $\kappa$ is a number set by the shape. The islands are coherent, which means free of dislocations, and far enough apart not to interact. Temperature is zero, and the total volume of material in islands is fixed, while their number is free.

The largest part of the energy is the strain energy of the island and the substrate beneath it. Linear elasticity contains no length of its own: if an island is enlarged at fixed shape, the strain at corresponding points is unchanged, so this energy grows as $L^3$. Per unit volume it is a constant. It cannot favour one size over another and is left out from here on.

The next part grows as $L^2$. Making an island creates side facets and covers part of the original surface. The energy of these surfaces also changes in proportion to the strain they carry. All of this is collected in $\Gamma L^2$, where $\Gamma$ is the net surface-energy change per unit base area. It is a difference of surface energies and may have either sign.

The third part comes from the edges. Where two facets meet, the surface stress changes direction or size, and the imbalance acts on the crystal as a force per unit length of edge. At distance $r$ from a line of force the strain falls as $1/r$, so the elastic energy density falls as $1/r^2$. The energy per length of edge is then proportional to

$$
\int_a^L \frac{1}{r^2}\,r\,dr=\ln\frac{L}{a}.
$$

The lower limit $a$ is a distance of atomic size, below which continuum elasticity fails. The upper limit is $L$ because the forces on opposite edges balance, so that their joint field falls off faster beyond that distance. The sign follows from the work done. A fixed force $f$ that produces a displacement $w$ in a linear body does work $fw$, of which $fw/2$ is stored as strain energy. The total energy therefore changes by $fw/2-fw=-fw/2$, which is a gain. With a total edge length proportional to $L$, the contribution is $-CL\ln(L/a)$ with $C>0$. Bonding at the edge itself, and everything else within the distance $a$, adds a term $\eta L$.

The size-dependent energy of one island is thus

$$
E(L)=\Gamma L^2-CL\ln\frac{L}{a}+\eta L .
$$

This form is the model. The coefficients $\Gamma$, $C$ and $\eta$ are taken as given, and they stay fixed as $L$ varies because the shape does. The formulas hold in any consistent units, atomic units included, since no constant of nature enters them.

Because the total volume is fixed, the quantity to compare is the energy per unit volume. Division by $\kappa L^3$ gives

$$
\frac{E}{\kappa L^3}=\frac{\Gamma}{\kappa L}-\frac{C}{\kappa L^2}\left(\ln\frac{L}{a}-\frac{\eta}{C}\right).
$$

The two terms in the bracket combine into one logarithm, $\ln\!\left[L/(a\,e^{\eta/C})\right]$, where $e$ is Euler's number. Now define a length, an energy density and a pure number by

$$
L_0=\sqrt e\,a\,e^{\eta/C},\qquad
E_0=\frac{C}{2\kappa L_0^2},\qquad
\alpha=\frac{\sqrt e\,\Gamma L_0}{C},
$$

and write $x=L/L_0$. Since $a\,e^{\eta/C}=L_0/\sqrt e$, the logarithm becomes $\ln(x\sqrt e)$. Its prefactor is $C/(\kappa L_0^2x^2)=2E_0/x^2$. The surface term is

$$
\frac{\Gamma}{\kappa L_0x}=E_0\,\frac{2\kappa L_0^2}{C}\,\frac{\Gamma}{\kappa L_0x}
=E_0\,\frac{2\Gamma L_0}{C\,x}=E_0\,\frac{2\alpha}{x\sqrt e}.
$$

Hence the energy density is $E_0u(x)$, with

$$
u(x)=-\frac{2\ln(x\sqrt e)}{x^2}+\frac{2\alpha}{x\sqrt e}.
$$

The parameter $\alpha$ compares the surface cost with the edge relaxation. The zero of $u$ is the limit of very large islands of the same shape, which still carry the constant strain energy per volume. It is not the energy of a flat film or of a wetting layer. Whether islands form at all is a separate question, and the word "global" below refers to a comparison among island sizes.

For the analysis it helps to use $\ln(x\sqrt e)=\ln x+\tfrac12$ and the abbreviation $c=\alpha/(2\sqrt e)$, so that $2\alpha/\sqrt e=4c$. Then

$$
u(x)=-\frac{1+2\ln x}{x^2}+\frac{4c}{x}.
$$

The derivative of the first term has two parts, one from the logarithm and one from the power:

$$
-\frac{2}{x^3}+\frac{2(1+2\ln x)}{x^3}=\frac{4\ln x}{x^3}.
$$

The constants cancel, which is the reason for the factor $\sqrt e$ in the definition of $L_0$. With the derivative of the second term, $-4c/x^2$, the result is

$$
u'(x)=\frac{4}{x^2}\left(\frac{\ln x}{x}-c\right).
$$

The sign of the slope is therefore decided by comparing one fixed function, $g(x)=\ln x/x$, with the constant $c$. From

$$
g'(x)=\frac{1-\ln x}{x^2}
$$

it follows that $g$ rises from $-\infty$ at $x\to0$, passes zero at $x=1$, reaches its largest value $1/e$ at $x=e$, and then falls towards zero while staying positive. This gives all the cases.

If $c\le0$, then $g$ equals $c$ at one point, with $x\le1$. The slope of $u$ is negative before it and positive after it, so $u$ has one minimum and no maximum. If $0<c<1/e$, there are two crossings: $x_1$ between $1$ and $e$, and $x_2$ beyond $e$. The slope is negative, then positive, then negative again, so $x_1$ is a minimum and $x_2$ a maximum. If $c=1/e$, the slope vanishes at $x=e$ and is negative on both sides, which is a level inflection and not a minimum. If $c>1/e$, the slope is negative everywhere. Since $\alpha=2\sqrt e\,c$, the border $c=1/e$ is

$$
\alpha=\frac{2\sqrt e}{e}=\frac{2}{\sqrt e}\approx1.213 .
$$

A finite-size minimum exists for $\alpha<2/\sqrt e$, with the limit itself excluded.

The positions can be written in closed form. The condition $\ln x=cx$ means $x=e^{cx}$. Multiplying by $-c\,e^{-cx}$ gives

$$
(-cx)\,e^{-cx}=-c .
$$

The Lambert function $W$ is defined by $W(z)e^{W(z)}=z$, so $-cx=W(-c)$. For $0<c<1/e$ it has two real branches, $W_0>-1$ and $W_{-1}<-1$. At the minimum $cx=\ln x<1$, which selects $W_0$, and at the maximum $cx>1$, which selects $W_{-1}$:

$$
x_1=-\frac{W_0(-c)}{c},\qquad x_2=-\frac{W_{-1}(-c)}{c}.
$$

For $c<0$ the first formula still holds and the second has no real value. At $c=0$ the minimum is at $x_1=1$, where $u=-1$. This gives $L_0$ and $E_0$ their meaning: they are the preferred size, and the energy density gained there, when the net surface-energy change is zero.

To learn whether the minimum is global, its depth is needed. At either stationary point $c=\ln x/x$, and so $4c/x=4\ln x/x^2$. Inserting this into $u$ gives

$$
u=\frac{-1-2\ln x+4\ln x}{x^2}=\frac{2\ln x-1}{x^2}.
$$

This is negative for $x<\sqrt e$ and positive for $x>\sqrt e$. The position $x_1$ grows steadily with $c$, because $g$ rises steadily up to $x=e$. The minimum thus passes $\sqrt e$ once, at $c=\ln\sqrt e/\sqrt e=1/(2\sqrt e)$, which is $\alpha=1$.

The two ends of the size range must also be examined. Written as $x^2u=-1-2\ln x+4cx$, the energy density is seen to go to $+\infty$ as $x\to0$, since the logarithm dominates. As $x\to\infty$, both terms of $u$ vanish. For $\alpha<1$ the minimum has $u(x_1)<0$. If $c\le0$, it is the lowest point because there is no other turning point. If $c>0$, $u$ is above $u(x_1)$ at every other size up to $x_2$. Beyond $x_2$ it falls towards zero from above and stays positive. In both cases the minimum is global.

For $1<\alpha<2/\sqrt e$ the minimum has $u(x_1)>0$, whereas sufficiently large islands have $u$ as close to zero as desired. The minimum is then local. No finite size is best, because the lower bound zero is approached and never reached.

A second route to the value $\alpha=1$ shows why it is so simple. Let $y=x/\sqrt e$. Then $\ln(x\sqrt e)=\ln(e\,y)=1+\ln y$, and

$$
x^2u=2\left(\alpha y-1-\ln y\right).
$$

The line $y$ touches the curve $1+\ln y$ at $y=1$ and lies above it elsewhere. For $\alpha=1$ the energy density is therefore zero at $x=\sqrt e$ and positive at every other finite size, so the preferred island is degenerate with an infinitely large one. A smaller $\alpha$ makes $u$ negative at $y=1$, and a larger $\alpha$ makes it positive everywhere.

The curvature at the stationary points is needed for what follows. Differentiating $u'=4x^{-3}\ln x-4cx^{-2}$ gives

$$
u''=\frac{4-12\ln x}{x^4}+\frac{8c}{x^3}=\frac{4(1-\ln x)}{x^4},
$$

where the last step uses $c=\ln x/x$ again. It is positive at $x_1<e$ and negative at $x_2>e$, as it must be, and it vanishes where the two meet.

The way they meet follows from expanding $g$ about its maximum. Since $g''(e)=-1/e^3$, the condition $g=c$ becomes $(x-e)^2\approx2e^3(1/e-c)$. With $1/e-c=(2/\sqrt e-\alpha)/(2\sqrt e)$ this is

$$
x_{1,2}\approx e\mp e^{5/4}\sqrt{\frac{2}{\sqrt e}-\alpha}\, .
$$

The preferred size therefore does not run off to infinity as the minimum is lost. It approaches the finite value $eL_0$, but ever faster, with a square-root singularity. Over the whole metastable range it moves from $\sqrt e\,L_0$ to $eL_0$, a factor of about 1.65.

In terms of the original coefficients, the global range $\alpha<1$ is

$$
\Gamma<\frac{C}{\sqrt e\,L_0}=\frac{C}{e\,a}\,e^{-\eta/C}.
$$

A costly edge, with large $\eta$, makes $L_0$ large and lowers the surface-energy change that a finite size can withstand. At the other extreme, a strongly negative $\Gamma$ pushes $x_1$ towards zero. The result then fails once $L$ is no longer large compared with $a$, because the logarithm was derived for an edge field that extends over many atomic distances.

## Populations, barriers and a worked case

An island of base length $L=xL_0$ and volume $\kappa L^3$ has the size-dependent energy density $E_0u(x)$, where

$$
u(x)=-\frac{1+2\ln x}{x^2}+\frac{4c}{x},\qquad c=\frac{\alpha}{2\sqrt e}.
$$

Here $L_0=\sqrt e\,a\,e^{\eta/C}$, $E_0=C/(2\kappa L_0^2)$ and $\alpha=\sqrt e\,\Gamma L_0/C$; $\Gamma$ is the surface-energy change per base area, $C$ the strength of the edge relaxation, $\eta$ the short-range edge energy and $a$ the atomic cutoff. The minimum $x_1$ satisfies $\ln x_1=cx_1$, with $u_1=u(x_1)=(2\ln x_1-1)/x_1^2$ and $u''(x_1)=4(1-\ln x_1)/x_1^4$. It is global for $\alpha<1$, local for $1<\alpha<2/\sqrt e$, and absent from $\alpha=2/\sqrt e$ upwards.

These statements compare islands of one size with islands of another. A real population can have mixed sizes. Measure volume in units of $\kappa L_0^3$, so that an island has volume $v=x^3$, and energy in units of $E_0\kappa L_0^3=CL_0/2$. One island then has energy $F(v)=vu$. For $\alpha<1$ every island obeys $u(x_i)\ge u_1$, and therefore

$$
\sum_i v_iu(x_i)\ \ge\ u_1\sum_i v_i .
$$

Equality requires every island to have size $x_1$. The uniform population is thus the best of all populations, provided that the total volume is a multiple of $x_1^3$. If it is not, the mismatch can be shared among the $N$ islands. Each volume is then off by a fraction of order $1/N$. Since $u$ is stationary at $x_1$, each energy exceeds its bound $u_1v_i$ only by order $1/N^2$, and the total exceeds its bound by order $1/N$, which is negligible for many islands.

For $1<\alpha<2/\sqrt e$ there is a larger size $x_\times$ at which $u$ has fallen back to $u_1$. If the total volume is below $x_\times^3$, no island can exceed $x_\times$, the inequality still holds, and equal islands of size $x_1$ remain best whenever the total volume is a multiple of $x_1^3$. If it is above, a single island holding all the material has lower energy than the uniform population.

Metastability can now be given a precise meaning. Let one island grow from $v_1=x_1^3$ to $v$ by taking material from a very large population at the minimum. Each of the others changes very little, so they supply material at the chemical potential

$$
\frac{dF}{dv}=u+v\frac{du}{dv}=u_1,
$$

since $du/dv=0$ at the minimum. The cost of growth is

$$
G=F(v)-F(v_1)-u_1(v-v_1)=x^3\left[u(x)-u_1\right],
$$

because $F(v_1)=u_1v_1$. For $\alpha<1$ this is never negative, and no island gains by growing. For $1<\alpha<2/\sqrt e$ it is positive between $x_1$ and $x_\times$ and negative beyond. Its largest value in between is the ripening barrier, reached at a critical size $x_c$. An island that passes $x_c$ continues to grow downhill in energy.

Written out,

$$
G=-x(1+2\ln x)+4cx^2-u_1x^3 .
$$

Just above $\alpha=1$ the coefficient $u_1$ is small and the critical size is large, so the first term can be dropped. Since $u'(x_1)=0$, $u_1$ changes with $\alpha$ only through the explicit $\alpha$ in $u$: $du_1/d\alpha=2/(\sqrt e\,x_1)$, which is $2/e$ at $x_1=\sqrt e$. Hence $u_1\approx2(\alpha-1)/e$, while $4c\approx2/\sqrt e$. The maximum of $4cx^2-u_1x^3$ lies at $x=8c/(3u_1)$ and has height $4(4c)^3/(27u_1^2)$, so that

$$
x_c\approx\frac{2\sqrt e}{3(\alpha-1)},\qquad
G_{\max}\approx\frac{8\sqrt e}{27\,(\alpha-1)^2}.
$$

The barrier diverges as the global range is approached. At the other end, $\alpha\to2/\sqrt e$, it vanishes together with the minimum.

The loss of the minimum does not make every uniform array unstable at once. Suppose that the number of islands is fixed and two equal islands exchange a small volume $\delta$. The energy changes by $F(v+\delta)+F(v-\delta)-2F(v)\approx F''(v)\delta^2$. From $F=-x(1+2\ln x)+4cx^2$ and $dv=3x^2dx$,

$$
\frac{dF}{dv}=\frac{-3-2\ln x+8cx}{3x^2}.
$$

A second differentiation gives

$$
F''(v)=\frac{1}{3x^2}\cdot\frac{-2+8cx+6+4\ln x-16cx}{3x^3}
=\frac{4\,(1+\ln x-2cx)}{9x^5}.
$$

The array resists exchange if $1+\ln x>2cx$. The function $(1+\ln x)/x$ is largest at $x=1$, where it equals 1, so suitable sizes exist for $2c<1$, that is for $\alpha<\sqrt e\approx1.649$. Between $2/\sqrt e$ and $\sqrt e$ there is no preferred size, yet an array whose size was set by its growth can still resist small exchanges. It would lower its energy by losing whole islands, since $u$ falls with size.

For a worked case, take round parameters chosen to give lengths like those of low-density InAs islands on GaAs: $C=0.40$ eV/nm, $\eta=1.00$ eV/nm and $a=0.50$ nm. They are rough choices and not measured values, and $C$ is on the high side. For a square of edge forces $f$ per unit length on a half-space with Young modulus $Y$ and Poisson ratio $\nu$, $C=4(1-\nu^2)f^2/(\pi Y)$. With $Y=80$ GPa and $\nu=0.3$, the chosen $C$ needs $f\approx2.1$ N/m, whereas 1 N/m would give only 0.09 eV/nm. At fixed $a$, $\eta/C$ and $\alpha$ the model's zero-temperature lengths would stay the same, but its island energies and ripening barriers would shrink in proportion to $C$. Thermal effects would then weigh more: with $C=0.09$ eV/nm the thermal spread in size found below would about double. The shape is a square pyramid with facet slope 0.5, so its height is $L/4$, its volume $L^3/12$, and $\kappa=0.0833$. Then

$$
L_0=1.649\times0.50\times e^{2.5}\ \text{nm}=10.04\ \text{nm},\qquad
\frac{CL_0}{2}=2.01\ \text{eV}.
$$

The minimum is global for $\Gamma$ below $C/(\sqrt e\,L_0)=0.0242$ eV/nm² and exists up to 0.0293 eV/nm².

With $\Gamma=0.010$ eV/nm², $\alpha=0.414$. The Lambert formula gives $x_1=1.156$, hence $L=11.6$ nm (116 Å) and $u_1=-0.531$. The energy per island is $2.01\times1.156^3\times(-0.531)=-1.65$ eV relative to the same volume in very large islands.

With $\Gamma=0.027$ eV/nm², $\alpha=1.118$, $x_1=1.912$, $L=19.2$ nm (192 Å) and $u_1=0.081$. The energy per island is now $+1.14$ eV, so the size is metastable. Numerical maximization of $G$ puts the critical length at 72 nm and the barrier at 8.9 eV, and numerical root finding puts $x_\times L_0$ at 97 nm. The formula for $\alpha\to1$ would give $0.488/0.118^2\approx35$ energy units in place of the actual 4.4, so it is of no use this far from the limit. The barrier of 8.9 eV concerns growth only: in the same model, an island that shrinks and dissolves into the others has to pass a lower one, of about 1.1 eV.

With $\Gamma=0.035$ eV/nm², $\alpha=1.449$ and there is no preferred size. Solving $1+\ln x=2cx$ shows that equal islands at fixed number resist small exchange for lengths between 6.6 and 18.3 nm.

The model leaves out several effects, which can be sized for the same islands. Take a temperature of 750 K, where $kT=0.0646$ eV, and a density $n=10^9$ cm⁻², which means a spacing $d=316$ nm.

Sizes fluctuate. Suppose first that the number of islands is fixed and that their mean size is close to $x_1$. Near $x_1$ the cost is $G\approx\tfrac12x_1^3u''(x_1)(x-x_1)^2$, with $x_1^3u''(x_1)=4(1-\ln x_1)/x_1$. A Boltzmann distribution then has the standard deviation

$$
\sigma_L=L_0\sqrt{\frac{kT}{CL_0/2}\,\frac{x_1}{4(1-\ln x_1)}}\,,
$$

which is 1.05 nm for the stable island and 2.1 nm for the metastable one, about a tenth of the length in each case.

Positional entropy matters more. Placing $N$ islands on $M\gg N$ sites of spacing $s$ gives, by Stirling's formula, an entropy $k[1+\ln(M/N)]$ per island, with $N/M=ns^2$. For $s=0.4$ nm the free energy per island falls by $kT[1-\ln(ns^2)]=0.93$ eV. This reduces the cost of the 19.2 nm island from 1.14 to 0.21 eV. A smaller island gains further: at $x=1.5$, or 15 nm, $x^3u=0.33$ and the energy is 0.67 eV, so at the same density the free energy is $-0.26$ eV. If islands can form and dissolve freely, entropy thus turns this metastable case into one where finite islands are preferred to very large ones. The limit $\alpha=1$ is a zero-temperature result, and in a dilute population it shifts upwards.

The preferred size shifts as well. Let $v=L^3/12$ now be the volume of one island and $E$ its energy. At fixed total volume, minimizing $n\{E+kT[\ln(ns^2)-1]\}$ over the density $n$ gives

$$
E-v\frac{dE}{dv}=-kT\ln(ns^2).
$$

At $n=10^9$ cm⁻² the right-hand side is 0.86 eV. If all islands are required to have one common size, numerical solution gives $L\approx6.8$ nm for $\Gamma=0.010$ eV/nm² and 10.6 nm for $\Gamma=0.027$ eV/nm². Islands that exchange material freely also spread over many sizes, which adds further entropy, so these two lengths show the direction of the shift and are not equilibrium sizes themselves. If every atom number is counted as a separate size, the distribution at this density and temperature has no peak at a finite length. It is largest at the smallest size admitted, whether that is 1, 2 or 4 nm, and there the continuum energy is least reliable, so the model then fixes no equilibrium size. The lengths of 11.6 and 19.2 nm found above are thus zero-temperature values, and they are not the equilibrium sizes of a dilute population at 750 K whose islands form and dissolve freely.

Islands also repel each other through the substrate. In an isotropic half-space with Young modulus $Y$ and Poisson ratio $\nu$, a tangential surface force along $j$ produces the surface displacement (Cerruti's solution)

$$
G_{ij}=\frac{1+\nu}{\pi Y}\left[\frac{(1-\nu)\delta_{ij}}{r}+\frac{\nu x_ix_j}{r^3}\right].
$$

An island acts as a force density $-p\nabla\delta(\mathbf r)$, and two of them interact with energy $p^2\partial_i\partial_jG_{ij}$. In the plane, $\partial_j(x_ix_j/r^3)=3x_i/r^3-3x_i/r^3=0$ and $\nabla^2(1/r)=1/r^3$, so

$$
U=\frac{(1-\nu^2)\,p^2}{\pi Yd^3}.
$$

Take $Y=80$ GPa, $\nu=0.3$, a misfit of 0.07, and for $p$ the full misfit stress $0.07\,Y/(1-\nu)$ times the island volume, which overestimates it for a relaxed island. Summed over a square array, with half of each pair energy assigned to each island, this gives 0.0035 eV for the stable and 0.07 eV for the metastable island. At fixed size the repulsion grows as $n^{3/2}$. At $10^{10}$ cm⁻² the second value becomes about 2.3 eV, more than the island energy itself. This is an overestimate, but even half the value of $p$ would leave about 0.6 eV, so the repulsion can no longer be neglected there. These figures hold for an isotropic substrate and a stress of 8 GPa. On cubic GaAs(001) the repulsion almost vanishes along $\langle100\rangle$ and is about 1.5 times the isotropic value along $\langle110\rangle$, so a square array aligned with $\langle100\rangle$ has about half the energy given. The misfit stress of InAs on (001), about 5.3 GPa, lowers $p^2$ by a further factor of 0.44, which brings the 0.6 eV down to between 0.13 and 0.25 eV.

Dislocations set a further limit. Let half the misfit stress $\sigma$ remain in the island, and let a dislocation with Burgers vector $b=0.4$ nm and misfit-relieving part $b_m=0.2$ nm lie under its middle. It releases work over the triangular section of area $Lh/2$, where $h=L/4$ is the height. A crude balance with its line energy, per unit length, is

$$
\frac{\sigma}{2}\,b_m\,\frac h2=\frac{Y}{2(1+\nu)}\,\frac{b^2}{4\pi(1-\nu)}\ln\frac{4h}{b},
$$

with the numerical solution $L\approx23$ nm. This length depends strongly on the stress assumed to remain: it is 14 nm if the fraction is 0.7 instead of one half, and 44 nm if it is 0.3. The critical length of 72 nm lies beyond all three. The metastable island reaches 22.6 nm at a cost of $G\approx0.04$ units, or 0.08 eV, which is little more than $kT$. With half the stress remaining, the barrier of 8.9 eV therefore opposes coherent growth to the critical length, but it does not prevent growth to a size at which a dislocation pays. With a fraction of 0.3, growth to that size would cost about 3.7 eV, and with 0.7 the island is already beyond it. All of this uses $\sigma=8$ GPa. InAs is softer than that: its misfit stress on (001) is about 5.3 GPa, while the line energy hardly changes. The fractions 0.7, 0.5 and 0.3 then give about 24, 37 and 71 nm, reached at costs of about 0.2, 2.2 and 8.9 eV. This crude balance therefore does not decide whether a dislocation is within thermal reach of a real island.

Real InAs islands have bases of roughly 10 to 30 nm, so the zero-temperature lengths found here are of the right size, but this follows from the choice of $\eta/C$ and is not a prediction. Raising $\eta/C$ from 2.5 to 2.75 at fixed $a$, $C$ and $\Gamma$ multiplies both $L_0$ and $\alpha$ by $e^{0.25}=1.28$, and the metastable case then has $\alpha=1.44$ and no minimum. The metastable window in $\Gamma$ is 0.005 eV/nm² wide, whereas surface energies themselves are a few eV/nm². Real islands also take up gallium and change their facets as they grow, so $\Gamma$, $C$ and $\kappa$ vary with size. The criterion can be applied to a given material only if these coefficients are known closely enough to place $\alpha$, and if the islands stay dilute, coherent and of one shape.

Numerical values quoted here were computed with a short program.
